**Density-of-states mass and conductivity mass in a six-valley model of Bi₂Te₃ type**

**Problem**

A model crystal has assumed point group 3̄m. Axes: x along a twofold axis, z along the threefold axis, yz a mirror plane. Its conduction band has six equivalent, nondegenerate, quadratic minima, with centres in the mirror planes. For a valley centred in the yz plane, with k measured from the minimum and ε from the band edge E_C,

ε = (ħ²/2m₀)(α₁₁k_x² + α₂₂k_y² + α₃₃k_z² + 2α₂₃k_yk_z).

Assumed parameters: α₁₁ = 30, α₂₂ = 5, α₃₃ = 9, α₂₃ = 4.

Conditions: T = 300 K, E_C − E_F = 0.1 eV, Boltzmann occupation, spin degeneracy 2, one scalar relaxation time τ for all states.

Constants: m₀ = 9.109 × 10⁻³¹ kg, ħ = 1.055 × 10⁻³⁴ J s, k_B = 1.381 × 10⁻²³ J/K = 8.617 × 10⁻⁵ eV/K.

Find:
(a) the density-of-states mass m_d per valley;
(b) the electron density n;
(c) the conductivity masses, compared with m_d;
(d) the ratio K = m_l/m_t > 1 of spheroidal valleys in a cubic-symmetric set with the same m_d/m_c.

**Solution**

**(a) Invariant mass**

The mass tensor is m = m₀α⁻¹. Let w₁, w₂, w₃ > 0 be the eigenvalues of α. In principal axes, qᵢ = √wᵢ kᵢ turns the energy ellipsoid into a sphere. The k-space volume below ε is therefore

V = (4π/3)(2m₀ε/ħ²)^(3/2)/√(det α) = (4π/3)(2m_dε/ħ²)^(3/2),

m_d = m₀/(det α)^(1/3) = (det m)^(1/3).

A rotation of the axes leaves the determinant unchanged, so no diagonalisation is needed:

det α = α₁₁(α₂₂α₃₃ − α₂₃²) = 30 × 29 = 870

**m_d = 0.105 m₀** = 9.54 × 10⁻³² kg

**(b) Carrier count**

Six valleys with two spins give

g(ε) = [12/(2π)³] dV/dε = (3/π²)(2m_d/ħ²)^(3/2) √ε.

With ∫₀^∞ √ε e^(−ε/k_BT) dε = (√π/2)(k_BT)^(3/2),

n = N_C e^(−(E_C−E_F)/k_BT), N_C = 12 (m_dk_BT/2πħ²)^(3/2).

- k_BT = 4.14 × 10⁻²¹ J = 0.0259 eV
- m_dk_BT/2πħ² = 5.66 × 10¹⁵ m⁻² (kg J/(J s)² = m⁻²)
- N_C = 5.10 × 10¹⁸ cm⁻³
- **n = 1.07 × 10¹⁷ cm⁻³**

Dropping α₂₃ would multiply N_C, and hence n, by √(1 − α₂₃²/(α₂₂α₃₃)) = 0.803.

**(c) Conductivity masses**

Each valley contributes (n/6)e²τα/m₀ to the conductivity, with α rotated to that valley. Inversion leaves α unchanged; averaging over the three rotations about z cancels α₂₃:

⟨α⟩ = diag[(α₁₁+α₂₂)/2, (α₁₁+α₂₂)/2, α₃₃].

- In plane: m_⊥ = 2m₀/(α₁₁+α₂₂) = 0.0571 m₀
- Along z: m_z = m₀/α₃₃ = 0.111 m₀

Define the directional mean by 1/m_c = (1/3) Tr(m⁻¹) = (α₁₁+α₂₂+α₃₃)/(3m₀):

**m_c = 0.0682 m₀, m_d/m_c = 1.54**

The arithmetic–geometric mean inequality, (w₁+w₂+w₃)/3 ≥ (w₁w₂w₃)^(1/3), gives m_c ≤ m_d, with equality for w₁ = w₂ = w₃. It bounds the mean, not each direction: here m_z > m_d. In a cubic-symmetric valley set ⟨α⟩ is isotropic, so m_c applies to every direction.

**(d) Equivalent spheroid**

For masses m_l, m_t, m_t:

m_d = m_tK^(1/3), 1/m_c = (2K+1)/(3Km_t)

m_d/m_c = (2K+1)/(3K^(2/3)).

The logarithmic derivative, 2(K−1)/[3K(2K+1)], is positive for K > 1. The ratio rises from 1 without bound, so there is one solution. Setting it to 1.54 and solving numerically gives **K = 10.7**.